Why Lateral Overgrowth Does Not Guarantee a Defect-Free Film

A gallium nitride layer full of threading dislocations is covered with a mask, and parallel stripes are opened in the mask. New crystal grows up through the windows and then sideways over the mask. From each window two wings spread outwards until they meet the wings of the neighbouring stripes and close the film. What happens to the lattice along the line where two wings meet?

**The belief and its appeal**

The belief is that the closed film is free of defects everywhere except above the windows. Its first half is sound. If the old dislocations run straight up, the mask stops those beneath it, and those in the window stay above the window. Take windows 5 μm wide, wings 5 μm wide and a period P = 15 μm, with 1.0×10⁹ cm⁻² threading lines in the template. The film average falls to

1.0×10⁹ × 5/15 = 3.3×10⁸ cm⁻²,

and the wings inherit none. The tempting step is to go from "none inherited" to "none present". It assumes that two clean wings fit together, which depends on their relative orientation.

**What two tilted wings require**

Let x point across the stripes, y along them and z upward. The left wing grows towards +x and sags by a small angle τ, which is a rotation by +τ about y. The right wing sags towards it, a rotation by −τ. The tilt is taken as given here. The misorientation is θ = 2τ.

To count the misfit, take a vector p lying in the seam and express it in the lattice coordinates of each wing. If R is the rotation of a wing, these coordinates are Rᵀp. For p = (0, 0, h), a probe over the full seam height h,

R_Lᵀ p = h(−sin τ, 0, cos τ),
R_Rᵀ p = h(+sin τ, 0, cos τ).

The difference is the closure failure

B = (R_Lᵀ − R_Rᵀ) p = (−2h sin τ, 0, 0).

Each edge dislocation with Burgers vector of length b along x supplies one b. A seam without long-range stress therefore needs

N = 2h sin(θ/2)/b, with spacing D = b/(2 sin(θ/2)) ≈ b/θ.

In pictures, the tops of two sagging vertical facets touch first and leave a wedge open below. Extra lattice planes fill the wedge, and each ends at a dislocation.

Two consequences narrow the claim. If both wings are rotated equally in the same sense, R_L = R_R and B = 0, so relative tilt is what matters. And for a probe along y, both rotations leave p unchanged, so B = 0 again. Pure tilt about the stripe axis thus requires lines running along the stripe, not lines threading to the surface.

For rough typical values, with stripes along [1-100], b = 0.319 nm, τ = 0.10° = 1.745×10⁻³ rad and h = 5 μm,

2h sin τ = 17.45 nm, N = 17.45/0.319 = 54.7, D = 91.4 nm.

A wing edge that has dropped by only wτ = 8.7 nm across its width w = 5 μm calls for about 55 new dislocations. The same count applies where a rigidly tilted wing joins its untilted seed. There the misorientation is τ, the closure failure is h sin τ = 8.7 nm, and a relaxed root holds about 27 lines along the stripe. "Clean" in this text means free of inherited threading lines. The root boundaries are treated as fixed and left out of the energies, and a tilt carried by elastic curvature of the wing is not covered.

**Why the array is the relaxed state**

The stress of one edge dislocation in an infinite isotropic crystal follows from the stress function Φ = −A z ln r, with r² = x² + z²:

σ_xx = ∂²Φ/∂z² = −A z(3x² + z²)/r⁴,
σ_zz = ∂²Φ/∂x² = A z(x² − z²)/r⁴,
σ_xz = −∂²Φ/∂x∂z = A x(x² − z²)/r⁴.

To fix A, integrate the strain ε_xx = [σ_xx − νσ_zz/(1−ν)]/E′ along x at fixed z. Here E′ = 2μ/(1−ν) is the plane-strain modulus, μ the shear modulus and ν Poisson's ratio. The σ_zz part integrates to zero, and the σ_xx part gives −2πA/E′ above the line and +2πA/E′ below it. The difference must be one extra plane, b, so

A = E′b/(4π).

Now stack such lines at heights nD. Since x(x² − y²)/(x² + y²)² = −x d/dx[x/(x² + y²)], and since Σ x/(x² + n²D²) = (π/D) coth(πx/D), the shear stress at the height of a line is

σ_xz = A x(π/D)²/sinh²(πx/D).

It dies out exponentially within about one spacing, leaving a pure rotation between the two sides. A numerical sum of displacement fields, with b = D and ν = 0.2, gives a rotation jump of 0.99993 against the expected b/D = 1. At x = 2D and 0.3D above a line, the shear strain is 1.1×10⁻⁵ for the wall and 4.7×10⁻² for a single line.

The energy per line is half the work done by this stress as the cut from the core radius r₀ outwards slips by b. With u = πx/D and η = πr₀/D,

W = ½bA ∫_η^∞ u du/sinh²u = ½bA [η coth η − ln(2 sinh η)].

For η ≪ 1, and with ½bA = E′b²/(8π), this becomes

W = (E′b²/8π)[1 + ln(D/(2πr₀))].

**The loophole: thin wings can bend**

The closure count assumes a fully relaxed seam. Free wings have another choice, which is to bend until their lattices match. Suppose they are rigidly rooted at the seeds and don't stick to the mask. The slope must change by θ over the length 2w. Bending energy goes as the square of the curvature, so the cheapest way is a uniform curvature θ/(2w). The slope then runs evenly from −τ to +τ, which also brings both seeds to the same height. The strain at distance z′ from the mid-plane is θz′/(2w), and ∫z′² dz′ = h³/12, so per unit stripe length

E_bend = ½E′ (θ/2w)² (h³/12)(2w) = E′h³θ²/(48w).

The cube of h makes bending cheap for thin wings and costly for thick ones. To find the crossover, we need the bend that one dislocation removes and the energy it costs.

*The bend removed.* A moment M per unit stripe length, applied to the plate ends, produces the stress 12M(z − h/2)/h³, with z measured from the lower face. Insert an extra plane of thickness b from height ζ to the upper face. By reciprocity, M times the bend Θ caused by the dislocation equals b times the integral of the moment's stress over the inserted plane:

MΘ = b(12M/h³) ∫_ζ^h (z − h/2) dz = 6Mbζ(h − ζ)/h³.

Hence Θ = 6bζ(h − ζ)/h³. A plane inserted from below gives the same size with the opposite sense, the one needed here. At mid-height Θ = 3b/(2h), the largest value. Averaged over all heights, ζ(h − ζ) gives h²/6 and Θ gives b/h, in agreement with the wall.

*The energy cost.* Free faces lower the energy of a line at mid-height. Put the origin on the line, the faces at z = ±c with c = h/2, and write s = kc for wave number k. On the upper face the infinite-crystal stresses have the transforms

∫σ_zz cos kx dx = −πA s e⁻ˢ,
∫σ_xz sin kx dx = πA(1 − s)e⁻ˢ.

These follow from ∫c cos kx/(x² + c²) dx = ∫x sin kx/(x² + c²) dx = πe⁻ˢ by differentiating with respect to c. A correcting stress function that is odd in z,

Φ′ = A ∫₀^∞ cos kx [p sinh kz + q kz cosh kz] dk/k²,

cancels both tractions if

p sinh s + q s cosh s = s e⁻ˢ × (−1),
p cosh s + q(cosh s + s sinh s) = −(1 − s)e⁻ˢ.

Solving the first for p and multiplying the second by sinh s gives

q = e⁻ˢ[s cosh s − (1 − s) sinh s]/(sinh s cosh s − s),
p = −(s e⁻ˢ + q s cosh s)/sinh s.

The line energy is half the work of inserting the plane against σ_xx at x = 0. The infinite-crystal part, −A/z, contributes ½bA ln(c/r₀). The correction integrates to ∂Φ′/∂z between z = 0 and z = c, which is A·I with

I = ∫₀^∞ [−(1 − s)e⁻ˢ − p − q] ds/s = 1.416.

Therefore

E_line = (E′b²/8π)[ln(h/(2r₀)) − I] = (E′b²/8π) ln(ρh/r₀), ρ = ½e^(−I) = 0.121.

The same solution gives a far bend of 1.4985 b/h, against 1.5 b/h from reciprocity. Work on the core surface is left out, and r₀ is taken as b/4. The omitted work depends on the direction of the cut: for the same r₀, the cut along x used for the wall gives E′b²/8π more per line than the vertical cut used here. Counting the single line in that way would raise the onset found below by 6 to 7 %.

*The crossover.* The dislocation's stress in a free plate puts no traction on any surface, so it does no work on the strain caused by end moments. The two energies simply add. One line at mid-height leaves the bend θ − Θ and changes the energy by

ΔE = E_line − (E′h³/48w)[θ² − (θ − Θ)²].

The bracket is 2θΘ − Θ². Dropping Θ² and inserting Θ = 3b/(2h), the gain is E′θbh²/(16w). Setting it equal to E_line, E′ cancels and the onset height h₁ obeys

h₁² ≈ 2wb ln(ρh₁/r₀)/(πθ).

With the logarithm equal to 7.758,

h₁² ≈ 2 × 5000 × 0.319 × 7.758/(π × 3.491×10⁻³) nm², h₁ ≈ 1.50 μm.

Keeping Θ² gives 1.54 μm. In this model, wings thinner than that at coalescence have no energetic reason to form even the first seam dislocation, although the closure count would ask for 1537/91.4 ≈ 17. Apart from the logarithm, h₁ varies nearly as √(w/θ), so wide, slightly tilted wings are the most forgiving. The criterion concerns energy at the height where the wings meet. It says nothing about barriers to forming a dislocation, nor about later thickening.

**The 5 μm film**

At h = 5 μm the wings are well past the onset. A coherent seam would cost E_bend/E′ = 6.35 nm². For the alternative, let the wall take up an angle α with hα/b lines of spacing b/α, and let bending take the rest:

F/E′ = (hbα/8π)[1 + ln(b/(2πr₀α))] + h³(θ − α)²/(48w).

Differentiating α(1 + ln(const/α)) leaves only the logarithm, so the minimum satisfies

θ − α = (3wb/πh²) ln(b/(2πr₀α)).

The residual bend is 3.2×10⁻⁴ rad, or 9.3 % of θ. The seam then holds 49.6 lines instead of 54.7, and F/E′ = 1.32 nm². The coherent seam costs 4.8 times as much. These figures are rough, because the wings are now as thick as they are wide and a rigid root is a crude assumption. The wall formula also ignores the free faces and spaces the lines evenly over the whole height. Summing the line energies in the free plate, with thin margins near the faces left empty, gives about 46 lines, F/E′ ≈ 1.26 nm² and a ratio of 5.0. Counting the cores with the vertical cut, as for the onset, raises that ratio to about 5.9. Adding h/2 to the bending length of each wing lowers the coherent cost by a third, which still leaves it about three times that of the relaxed seam. For this film, dislocations at the seam are the lower-energy outcome, even though both wings arrived clean.

**When the new lines reach the surface**

Wings may also be rotated relative to each other about z, by an angle ω. A probe of length ℓ along y then has a closure failure ωℓ along x, for small ω. This requires lines along z, spaced b/ω along the seam. With one seam per period, their film-averaged density is

n = ω/(bP).

For ω = 0.02° = 3.491×10⁻⁴ rad the spacing is 914 nm and n = 7.3×10⁶ cm⁻². That is about 2 % of the inherited average, but it is concentrated in a region that the belief declares empty. Here too bending can help. Using the onset formula with ω for θ, and the seam length for h, suggests that the rotation must persist over roughly 5 to 6 μm of seam before threading lines pay. This is an order of magnitude only, since the ends of such a stretch are not free.

Tilt can produce threading lines indirectly. A dislocation cannot end inside a crystal. If τ varies along the stripe, so does the number N for a fully relaxed seam. In such a seam the surplus lines must leave, through the top surface, the underside or a wing.

**Against real films**

The dimensions and the 10⁹ cm⁻² template are of the kind met in gallium nitride overgrowth. A tilt of 0.1° is at the modest end, since tilts of several tenths of a degree and more also occur; N grows in proportion. The tilt that counts is the one present when the wings meet at growth temperature, and a tilt measured after cooling need not equal it. The model's smaller omissions have modest effects:

- Changing r₀ to b/2 or b/8 gives an onset of 1.46 or 1.61 μm.
- Elastic anisotropy, with rough constants for gallium nitride, lowers the onset by about 5 %.
- A compliant root that adds h₁/2 to the bending length of each wing raises the onset by 7 to 8 %.
- A sideways mismatch of up to b/2 between the wings costs at most 6.2 % of the line energy.
- Thermal expansion over 1000 K changes b, and hence the N computed for a given h, by about 0.5 %.

The assumption most exposed in practice is that the wings are free. Contact with the mask can hinder bending. If only half of each wing can bend, h₁ falls by about 30 %, because it varies as √w; if both wings are held fast along their whole width, they can no longer match by bending.

The belief is therefore right about inheritance, if the old lines run straight up, but wrong to take a clean seam for granted. Under this model's conditions, avoiding the seam dislocations caused by tilt means reducing the relative tilt, or letting free wings meet while they are thinner than h₁, though whether such a seam stays free of dislocations as the film thickens is left open here. Relative rotations about the other axes can call for dislocations of their own. Leaving the wings uncoalesced removes the seam itself. The numerical output below lists the main values used here.

Values computed for the example and the checks

```
INPUTS (rough typical GaN values)
Burgers vector length b: 0.319 nm; core radius r0: 0.0798 nm
window, wing width, height: 5000, 5000, 5000 nm
stripe period: 15000 nm
tilt of each wing: 0.10 deg = 1.745e-03 rad
misorientation theta: 0.20 deg = 3.491e-03 rad
relative in-plane rotation: 0.02 deg = 3.491e-04 rad
template threading density: 1.0e+09 cm^-2
SEAM GEOMETRY
drop of wing edge, w tau: 8.73 nm
closure failure over full height: 17.45 nm
vertical spacing of seam dislocations: 91.4 nm
seam dislocations, full relaxation: 54.7
seam line length per film volume: 7.29e+07 cm^-2
spacing of threading lines along seam: 914 nm
new threading density, film average: 7.30e+06 cm^-2
inherited density, film average: 3.33e+08 cm^-2
CHECKS OF THE DISLOCATION WALL (b = spacing = 1)
rotation jump from summed fields: 0.99993 (expected 1)
shear strain at x = 2, single line: 4.65e-02
shear strain at x = 2, wall: 1.14e-05
wall energy, quadrature: 3.7687; formula: 3.7673
ELASTIC ALTERNATIVE
plate bend times h/b, mid-height line: 1.4985 (expected 1.5)
image term: 1.4157; outer cutoff / h, rho: 0.1214
logarithm at onset: 7.758
onset height h1: 1537 nm = 1.54 um
onset height, leading formula: 1502 nm
coherent seam energy / E' at full height: 6.346 nm^2
relaxed seam energy / E' at full height: 1.321 nm^2
coherent / relaxed energy: 4.80
SIZE OF NEGLECTED EFFECTS
residual elastic bend: 3.23e-04 rad, 9.3 %
seam dislocations after this correction: 49.6
onset for r0 = b/2: 1463 nm
onset for r0 = b/8: 1607 nm
edge energy factor K: 163.6 GPa
anisotropic plate modulus: 361.8 GPa
onset shift by anisotropy: -4.9 %
registry energy / line energy, at most: 6.2 %
onset shift if root adds h1/2 to w: 7.4 %
change of b over 1000 K, rough: 0.5 %
seam stretch for threading onset, rough: 5.5 um
```
